**Tip field of a hyperboloidal needle facing a plane**

The program tests $E_{\rm tip}=V/(r\eta_0\,\mathrm{artanh}\,\eta_0)$ with $\eta_0=\sqrt{d/(d+r)}$, where $V$ is the needle voltage, $r$ the tip radius and $d$ the gap. It asserts by symbolic differentiation, evaluated at sample points, that the potential is harmonic. Coulomb integrals over a line charge and its image are asserted to give a constant potential at sampled points of the needle and the predicted surface field, for three geometries. The first correction to the sharp-tip form $2V/[r\ln(4d/r)]$ is asserted for four ratios $r/d$. For $r=50$ nm, $d=100000$ nm and $V=600$ V the output gives a tip field of 26.7 MV/cm, about 445 times the mean field. The exact field exceeds the sharp-tip form by 1% of the latter at $d/r\approx40$ and by 11% at $d/r=1$. The output also sizes omitted effects: a sphere on a cone of half-angle $10^\circ$ facing a curved anode has a field 1.36 times as large, while the estimated space-charge reduction is below $10^{-5}$.

## Numerical check

```python
"""
Field at the tip of a hyperboloidal needle facing a grounded plane.
Result under test:
    E_tip = V / (r eta0 artanh(eta0)),  eta0 = sqrt(d / (d + r)),
which tends to 2 V / (r ln(4 d / r)) when r << d.
V: needle potential, r: tip radius of curvature, d: gap from tip to plane,
a = sqrt(d (d + r)): distance of each focus from the plane.
Independent road: Coulomb integrals over a uniform line charge that runs
from the upper focus to infinity, together with its opposite image.
Lengths in nm and potentials in V unless a name says otherwise.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq


def geometry(r, d):
    return np.sqrt(d * (d + r)), np.sqrt(d / (d + r))


def exact_tip_field(V, r, d):
    eta0 = geometry(r, d)[1]
    return V / (r * eta0 * np.arctanh(eta0))


def sharp_tip_field(V, r, d):
    return 2 * V / (r * np.log(4 * d / r))


def line_charge(rho, z, a, length=np.inf):
    """Potential and field magnitude of unit line charge plus image."""
    top = min(np.log(length), np.log(a) + 28)

    def integrate(kernel):
        def f(u):
            step = np.exp(u)
            source = a + step
            s1 = np.hypot(rho, source - z)
            s2 = np.hypot(rho, source + z)
            return step * kernel(source, s1, s2)
        return quad(f, -22, top, epsabs=1e-13, epsrel=1e-11, limit=500)[0]

    potential = integrate(lambda q, s1, s2: 1 / s1 - 1 / s2)
    e_rho = integrate(lambda q, s1, s2: rho * (s1**-3 - s2**-3))
    e_z = integrate(lambda q, s1, s2: (z - q) / s1**3 - (z + q) / s2**3)
    return potential, np.hypot(e_rho, e_z)


# Symbolic differentiation: the potential and the uniqueness barrier are
# harmonic, and the two forms of the potential agree.
x, y = sp.symbols("rho z", positive=True)
R_plus = sp.sqrt(x**2 + (y + 1)**2)
R_minus = sp.sqrt(x**2 + (y - 1)**2)
eta_form = 2 * sp.atanh((R_plus - R_minus) / 2)
line_form = sp.log((R_plus + 1 + y) / (R_minus + 1 - y))
barrier = sp.log(R_plus + y + 1)
sample_points = [(sp.Rational(3, 10), sp.Rational(2, 5)),
                 (sp.Rational(6, 5), sp.Rational(7, 10)),
                 (sp.Rational(5, 2), sp.Rational(9, 5))]
for function in (eta_form, barrier):
    laplacian = (sp.diff(function, x, 2) + sp.diff(function, x) / x
                 + sp.diff(function, y, 2))
    for px, py in sample_points:
        assert abs(sp.N(laplacian.subs({x: px, y: py}), 30)) < 1e-20
for px, py in sample_points:
    gap_of_forms = (eta_form - line_form).subs({x: px, y: py})
    assert abs(sp.N(gap_of_forms, 30)) < 1e-20

# Tip curvature from the focal definition of the hyperboloid.
r_test, d_test = 1.0, 10.0
a_test = geometry(r_test, d_test)[0]
small_rho = 0.02
z_surface = brentq(lambda z: np.hypot(small_rho, z + a_test)
                   - np.hypot(small_rho, z - a_test) - 2 * d_test,
                   d_test - 0.01, d_test + 0.01, xtol=1e-14)
assert abs(small_rho**2 / (2 * (z_surface - d_test)) / r_test - 1) < 1e-4

# Coulomb integrals: equal potential over the needle, and its surface field.
for r_i, d_i in [(1.0, 0.5), (1.0, 10.0), (50.0, 1.0e5)]:
    a_i, eta_i = geometry(r_i, d_i)
    for rho in r_i * np.array([0.0, 0.7, np.sqrt(3) * eta_i, 6.0]):
        z = d_i * np.sqrt(1 + rho**2 / (r_i * d_i))
        potential, field = line_charge(rho, z, a_i)
        assert abs(potential / (2 * np.arctanh(eta_i)) - 1) < 1e-7
        predicted = (exact_tip_field(1.0, r_i, d_i)
                     / np.sqrt(1 + (rho / (r_i * eta_i))**2))
        assert abs(field / potential / predicted - 1) < 1e-6


# Sharp-tip limit and its first correction.
def exact_over_sharp(s):
    return exact_tip_field(1, s, 1) / sharp_tip_field(1, s, 1)


for s in (0.1, 0.03, 0.01, 0.001):
    correction = 0.5 * s * (1 - 1 / np.log(4 / s))
    assert abs(exact_over_sharp(s) - 1 - correction) < s**2
one_percent_gap = 1 / brentq(lambda s: exact_over_sharp(s) - 1.01, 1e-4, 0.3)

# Worked example: vacuum field-emission needle.
r, d, V = 50.0, 1.0e5, 600.0
work_function, temperature = 4.5, 300.0
a, eta0 = geometry(r, d)
E_exact = exact_tip_field(V, r, d)
E_sharp = sharp_tip_field(V, r, d)
E_plane = V / (a * np.arctanh(eta0))
tip_potential, tip_field = line_charge(0.0, d, a)
assert abs(line_charge(0.0, 0.0, a)[1] / tip_potential * V / E_plane - 1) < 1e-6


def voltage_from_tip(distance):
    argument = a * distance / (d * (r + distance))
    return V * np.arctanh(argument) / np.arctanh(eta0)


near_drop = voltage_from_tip(r) / V
assert abs(near_drop - 1 + line_charge(0.0, d - r, a)[0] / tip_potential) < 1e-7

# Finite needle: the line charge is cut; its tip radius must stay r.
needle_length = 1.0e6
short_potential, short_field = line_charge(0.0, d, a, needle_length)
h = 0.05
slope = (line_charge(0.0, d + h, a, needle_length)[1]
         - line_charge(0.0, d - h, a, needle_length)[1]) / (2 * h)
assert abs(2 * short_field / slope / r - 1) < 1e-3
finite_ratio = short_field / short_potential * V / E_exact

# Another tip shape: sphere on a cone, facing a curved equipotential.
cone_angle_deg = 10.0


def legendre(n, c):
    return float(mp.hyp2f1(-n, n + 1, 1, (1 - c) / 2))


cone_cosine = -np.cos(np.radians(cone_angle_deg))
n_cone = brentq(lambda n: legendre(n, cone_cosine), 0.05, 0.6, xtol=1e-13)


def cone_potential(rho, z):
    R = np.hypot(rho, z)
    return (R**n_cone - R**(-n_cone - 1)) * legendre(n_cone, z / R)


h, p, q = 1e-3, 1.2, 0.7
centre = cone_potential(p, q)
right, left = cone_potential(p + h, q), cone_potential(p - h, q)
up, down = cone_potential(p, q + h), cone_potential(p, q - h)
cone_laplacian = ((right + left + up + down - 4 * centre) / h**2
                  + (right - left) / (2 * h * p))
assert abs(cone_laplacian) < 1e-5
apex_slope = (cone_potential(0, 1 + h) - cone_potential(0, 1 - h)) / (2 * h)
assert abs(apex_slope - (2 * n_cone + 1)) < 1e-5
cone_field = V / r * (2 * n_cone + 1) / cone_potential(0, (d + r) / r)
cone_ratio = cone_field / E_exact

# Tunnelling: WKB exponent; energies in eV relative to the Fermi level.
e, m, hbar = const.e, const.m_e, const.hbar
wave_factor = np.sqrt(2 * m * e) / hbar * 1e-9
image_constant = e / (16 * np.pi * const.epsilon_0) * 1e9
nodes, weights = np.polynomial.legendre.leggauss(80)
angles = nodes * np.pi / 2


def wkb_exponent(height, field, image):
    height = np.atleast_1d(height)[:, None]
    root = np.sqrt(height**2 - 4 * field * image)
    position = (height + root * np.sin(angles)) / (2 * field)
    excess = np.maximum(height - field * position - image / position, 0)
    integrand = np.sqrt(excess) * root / (2 * field) * np.cos(angles)
    return 2 * wave_factor * (integrand @ weights) * np.pi / 2


def current_density(field, T, image):
    """Emitted current density in A/m^2, for a uniform field at the surface."""
    energy = np.linspace(-3, 1, 4001)
    kT = const.k * T / e
    supply = kT * np.logaddexp(0, -energy / kT)
    exponent = wkb_exponent(work_function - energy, field, image)
    integral = trapezoid(supply / (1 + np.exp(exponent)), energy)
    return e * m * e**2 / (2 * np.pi**2 * hbar**3) * integral


triangle = 4 * wave_factor * work_function**1.5 / (3 * E_exact)
assert abs(wkb_exponent(work_function, E_exact, 0.0)[0] / triangle - 1) < 1e-4
# The closed triangular law linearizes the exponent in energy: a few per cent.
closed_current = (e**3 * (E_exact * 1e9)**2 * np.exp(-triangle)
                  / (16 * np.pi**2 * hbar * work_function * e))
assert abs(current_density(E_exact, 10.0, 0.0) / closed_current - 1) < 0.1
J_cold = current_density(E_exact, 10.0, image_constant)
J_warm = current_density(E_exact, temperature, image_constant)
barrier_exponent = wkb_exponent(work_function, E_exact, image_constant)[0]
barrier_exit = (work_function + np.sqrt(
    work_function**2 - 4 * E_exact * image_constant)) / (2 * E_exact)
barrier_top = work_function - 2 * np.sqrt(E_exact * image_constant)

# Space charge, stress and residual gas.
transit_time = quad(lambda t: 2e-9 * t / np.sqrt(
    2 * e * voltage_from_tip(t * t) / m), 0, np.sqrt(d),
    points=[np.sqrt(r)], limit=300)[0]
space_charge = J_warm * transit_time / (const.epsilon_0 * E_exact * 1e9)
stress_MPa = 0.5 * const.epsilon_0 * (E_exact * 1e9)**2 / 1e6
pressure_torr, cross_section_nm2 = 1e-6, 0.1
gas_density = pressure_torr * const.torr / (const.k * temperature)
collision_chance = gas_density * cross_section_nm2 * 1e-18 * d * 1e-9

print(f"Tip radius r: {r:.0f} nm")
print(f"Gap d: {d:.0f} nm")
print(f"Needle voltage V: {V:.0f} V")
print(f"Work function: {work_function:.1f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Focal distance a: {a:.3f} nm")
print(f"Focus behind tip, a - d: {a - d:.3f} nm")
print(f"eta0: {eta0:.8f} (no unit)")
print(f"2 artanh(eta0): {2 * np.arctanh(eta0):.6f} (no unit)")
print(f"ln(4d/r): {np.log(4 * d / r):.6f} (no unit)")
print(f"Exact tip field: {10 * E_exact:.4f} MV/cm")
print(f"Sharp-tip field: {10 * E_sharp:.4f} MV/cm")
print(f"Exact tip field, converted: {E_exact / 10:.5f} V/angstrom")
print(f"Exact/sharp - 1 in example: {E_exact / E_sharp - 1:.3e} (no unit)")
for gap_ratio in (1, 3, 10, 100):
    value = exact_over_sharp(1 / gap_ratio)
    print(f"Exact/sharp field at d/r = {gap_ratio}: {value:.5f} (no unit)")
print(f"d/r for one per cent error: {one_percent_gap:.1f} (no unit)")
print(f"Mean field V/d: {10 * V / d:.4f} MV/cm")
print(f"Field at plane below tip: {10 * E_plane:.5f} MV/cm")
print(f"Enhancement E_tip d/V: {E_exact * d / V:.1f} (no unit)")
print(f"Half-field radius on needle: {np.sqrt(3) * r * eta0:.2f} nm")
print(f"Voltage share within r of tip: {100 * near_drop:.2f} %")
print(f"Finite needle length: {needle_length:.0f} nm")
print(f"Finite/infinite needle tip field: {finite_ratio:.4f} (no unit)")
print(f"Cone half-angle: {cone_angle_deg:.0f} degrees")
print(f"Cone exponent n: {n_cone:.5f} (no unit)")
print(f"Sphere-on-cone/hyperboloid field: {cone_ratio:.3f} (no unit)")
print(f"Barrier top above Fermi level: {barrier_top:.3f} eV")
print(f"Barrier exit distance at Fermi level: {barrier_exit:.3f} nm")
print(f"WKB exponent at Fermi level: {barrier_exponent:.2f} (no unit)")
print(f"Current density at 10 K: {J_cold / 1e4:.3e} A/cm2")
print(f"Current density at 300 K: {J_warm / 1e4:.3e} A/cm2")
print(f"Current ratio 300 K / 10 K: {J_warm / J_cold:.3f} (no unit)")
print(f"Electron transit time: {transit_time * 1e12:.2f} ps")
print(f"Space-charge field reduction, bound: {space_charge:.2e} (no unit)")
print(f"Outward stress at tip: {stress_MPa:.2f} MPa")
print(f"Residual gas pressure: {pressure_torr:.0e} Torr")
print(f"Assumed collision cross-section: {cross_section_nm2:.1f} nm2")
print(f"Collision chance across gap: {collision_chance:.2e} (no unit)")
print("no test failed")
```

Running it gives:

```
Tip radius r: 50 nm
Gap d: 100000 nm
Needle voltage V: 600 V
Work function: 4.5 eV
Temperature: 300 K
Focal distance a: 100024.997 nm
Focus behind tip, a - d: 24.997 nm
eta0: 0.99975009 (no unit)
2 artanh(eta0): 8.987447 (no unit)
ln(4d/r): 8.987197 (no unit)
Exact tip field: 26.7106 MV/cm
Sharp-tip field: 26.7047 MV/cm
Exact tip field, converted: 0.26711 V/angstrom
Exact/sharp - 1 in example: 2.222e-04 (no unit)
Exact/sharp field at d/r = 1: 1.11219 (no unit)
Exact/sharp field at d/r = 3: 1.08938 (no unit)
Exact/sharp field at d/r = 10: 1.03528 (no unit)
Exact/sharp field at d/r = 100: 1.00415 (no unit)
d/r for one per cent error: 39.8 (no unit)
Mean field V/d: 0.0600 MV/cm
Field at plane below tip: 0.01335 MV/cm
Enhancement E_tip d/V: 445.2 (no unit)
Half-field radius on needle: 86.58 nm
Voltage share within r of tip: 12.23 %
Finite needle length: 1000000 nm
Finite/infinite needle tip field: 1.0207 (no unit)
Cone half-angle: 10 degrees
Cone exponent n: 0.20122 (no unit)
Sphere-on-cone/hyperboloid field: 1.365 (no unit)
Barrier top above Fermi level: 2.539 eV
Barrier exit distance at Fermi level: 1.601 nm
WKB exponent at Fermi level: 18.43 (no unit)
Current density at 10 K: 2.172e+00 A/cm2
Current density at 300 K: 2.357e+00 A/cm2
Current ratio 300 K / 10 K: 1.085 (no unit)
Electron transit time: 7.58 ps
Space-charge field reduction, bound: 7.56e-06 (no unit)
Outward stress at tip: 31.59 MPa
Residual gas pressure: 1e-06 Torr
Assumed collision cross-section: 0.1 nm2
Collision chance across gap: 3.22e-07 (no unit)
no test failed
```
